**Onsager frequency and cyclotron mass from extremal sections**

The result under test is that the thermal density of states $g_T=\partial N/\partial\mu$ oscillates in $1/B$ with frequencies $F=\hbar A_{\rm ext}/2\pi e$, amplitudes $\propto|m_c|\sqrt{B/p|A''|}\,X/\sinh X$ and phases $-p\pi+\frac\pi4{\rm sgn}A''$. Here $A$ is the $\mathbf k$-space area of the orbit normal to $\mathbf B$, $A''$ its curvature along $\mathbf B$, $m_c=(\hbar^2/2\pi)\,\partial A/\partial E$, $p$ the harmonic and $X=2\pi^2pk_BT|m_c|/\hbar eB$. For a warped-cylinder lattice band the program asserts that integrated orbit periods match $m_c$ with its sign, that diagonalized Harper levels obey $A=2\pi(eB/\hbar)(n+\frac12)$ with a residual in $n+\frac12$ that is linear in $B$, and with spacing $\hbar eB/|m_c|$, and that the area has extrema only at $k_z=0,\pi$. It also asserts that the Landau-level sum follows the formula with a relative error that shrinks as $B$ is reduced at fixed $k_BT/B$, fails with the $\pi/4$ signs swapped, and has two fundamental Fourier peaks at the extremal areas. The output shows errors of 1.4% and 0.34% of the largest oscillation and peaks at 0.9611 and 1.3737 against 0.96116 and 1.37376. For free electrons at the density of copper ($a\approx3.6$ Å, a rough input) it asserts agreement between the explicit level sum with spin and the formula, the Fourier peak position, and the bound on the shift of $\mu$ at fixed density. It prints $F=61242$ T, about $6.1\times10^4$ T, a Fourier peak at 61241 T and a fundamental amplitude of $0.0134\,g_0$ at 30 T and 2 K.

## Program and output

```python
# Result under test (de Haas-van Alphen / Onsager), per spin and volume:
#  g_T(mu) = g0 + 1/(2 pi^2 hbar^2) sum_ext sum_p |m_c| sqrt(2 pi e B/(hbar p |A''|))
#            * R_T cos[2 pi p (F/B - 1/2) + (pi/4) sgn A'']
#  F = hbar A_ext/(2 pi e), m_c = hbar^2/(2 pi) dA/dE, R_T = X/sinh X,
#  X = 2 pi^2 p kT |m_c|/(hbar e B); the spin sum gives R_s = cos(pi p g m_c/(2 m_e)).
# A(E,kpar): k-area of the closed orbit normal to B; A'' = d2A/dkpar2; g_T = dN/dmu.
# Part 1: lattice band -2(cos kx+cos ky)-2 tz cos kz, units hbar=e=a=t=1, field b.
# Part 2: free-electron sphere at the density of copper, SI units.
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.signal import find_peaks
from scipy.special import zeta
pi = np.pi

def minus_fprime(x):            # -df/dx of the Fermi function, x in units of kT
    ex = np.exp(-np.abs(x))
    return ex / (1 + ex) ** 2

def RT(X):
    return X / np.sinh(X)

def spectrum(signal, step, npad):
    win = np.hanning(len(signal))
    s = (signal - np.sum(win * signal) / np.sum(win)) * win
    return np.fft.rfftfreq(npad, step), np.abs(np.fft.rfft(s, npad))

for X in (0.5, 2.0):            # Fourier transform of -f'
    val = 2 * quad(lambda x: minus_fprime(x) * np.cos(X * x / pi), 0, 60, limit=200)[0]
    assert abs(val - RT(X)) < 1e-8

# ---------------- Part 1: lattice model ----------------
tz, mu = 0.15, -2.0
hop = np.array([1.0, 1.0, tz])
ex_, ey_ = np.array([1., 0, 0]), np.array([0, 1., 0])

def radii(E, centre, e1, e2, sign, nth=256):
    th = 2 * pi * np.arange(nth) / nth
    d = np.cos(th)[:, None] * e1 + np.sin(th)[:, None] * e2
    lo, hi = np.zeros(nth), pi / np.max(np.abs(d), axis=1)
    for _ in range(56):
        mid = 0.5 * (lo + hi)
        en = -2 * np.cos(centre + mid[:, None] * d) @ hop
        inside = sign * (en - E) < 0
        lo, hi = np.where(inside, mid, lo), np.where(inside, hi, mid)
    return 0.5 * (lo + hi)

def area(E, centre, e1=ex_, e2=ey_, sign=1):
    return pi * np.mean(radii(E, np.array(centre, float), e1, e2, sign) ** 2)

def mass(E, centre, e1=ex_, e2=ey_, sign=1, h=1e-4):
    return (area(E + h, centre, e1, e2, sign) - area(E - h, centre, e1, e2, sign)) / (4 * pi * h)

def signed_period(E, centre, e1, e2, sign):   # unit field along e1 x e2
    centre = np.array(centre, float)
    bhat = np.cross(e1, e2)
    k0 = centre + radii(E, centre, e1, e2, sign)[0] * e1
    def rhs(t, y):
        dk = -np.cross(2 * hop * np.sin(y[:3]), bhat)
        x1, x2 = (y[:3] - centre) @ e1, (y[:3] - centre) @ e2
        return [*dk, (x1 * (dk @ e2) - x2 * (dk @ e1)) / (x1**2 + x2**2)]
    full_turn = lambda t, y: abs(y[3]) - 2 * pi
    full_turn.terminal = True
    sol = solve_ivp(rhs, (0, 50), [*k0, 0.0], method="DOP853", rtol=1e-11,
                    atol=1e-12, events=full_turn)
    return sol.t_events[0][0] * np.sign(sol.y[3, -1])

print("LATTICE MODEL (units hbar=e=a=t=1)")
print(f"tz = {tz}, mu = {mu}")
tilt = pi / 6
e_tilt = np.array([np.cos(tilt), 0, -np.sin(tilt)])
for name, E, cen, e1, sg in (("electron, E=-2, kz=0", mu, (0, 0, 0), ex_, 1),
                             ("hole, E=1.7, kz=0", 1.7, (pi, pi, 0), ex_, -1),
                             ("tilt 30 deg, E=-2", mu, (0, 0, 0), e_tilt, 1)):
    m_orbit = signed_period(E, cen, e1, ey_, sg) / (2 * pi)
    m_area = mass(E, cen, e1, ey_, sg)
    assert abs(m_orbit / m_area - 1) < 1e-6
    print(f"{name}: m_c orbit = {m_orbit:.6f}, (dA/dE)/2pi = {m_area:.6f}")

def landau_levels(b):           # Harper chain in a single well of the cosine
    M = int(pi / b)
    m = np.arange(-M, M + 1)
    return eigh_tridiagonal(-2 * np.cos(b * m), -np.ones(2 * M), eigvals_only=True,
                            lapack_driver="sterf")

q = 120                         # full magnetic cell with arbitrary Bloch phases
H = np.diag(-2 * np.cos(2 * pi * np.arange(q) / q + 0.37)).astype(complex)
H -= np.eye(q, k=1) + np.eye(q, k=-1)
H[0, -1], H[-1, 0] = -np.exp(1.1j), -np.exp(-1.1j)
full = np.linalg.eigvalsh(H)
nlow = int(np.sum(full < -1.3))
assert np.max(np.abs(full[:nlow] - landau_levels(2 * pi / q)[:nlow])) < 1e-9

plane = (0, 0, pi / 2)          # cos kz = 0: purely in-plane energy
resid = []
for q in (200, 400):
    b = 2 * pi / q
    lev = landau_levels(b)
    n = int(np.argmin(np.abs(lev + 2)))
    gamma = area(lev[n], plane) / (2 * pi * b) - n
    resid.append(gamma - 0.5)
    gap, gap_f = lev[n + 1] - lev[n], b / mass(0.5 * (lev[n] + lev[n + 1]), plane)
    assert abs(gamma - 0.5) < 0.01 and abs(gap / gap_f - 1) < 1e-3
    print(f"b=2pi/{q}: n={n}, E_n={lev[n]:.5f}, A/(2pi b)-n={gamma:.5f}")
    print(f"   spacing = {gap:.6f}, b/m_c = {gap_f:.6f}")
assert 1.8 < resid[0] / resid[1] < 2.2
print(f"ratio of (gamma-1/2) on halving b = {resid[0]/resid[1]:.3f}")

scan = np.array([area(mu, (0, 0, k)) for k in np.linspace(0, pi, 41)])
assert np.all(np.diff(scan) < 0)             # extrema only at kz = 0 and pi
extrema = []
for name, kz in (("belly kz=0", 0.0), ("neck kz=pi", pi)):
    h = 1e-3
    A0 = area(mu, (0, 0, kz))
    curv = (area(mu, (0, 0, kz + h)) + area(mu, (0, 0, kz - h)) - 2 * A0) / h**2
    extrema.append((A0, mass(mu, (0, 0, kz)), curv))
    print(f"{name}: A={A0:.5f}, F=A/2pi={A0/(2*pi):.5f}, m_c={extrema[-1][1]:.5f}, A''={curv:.5f}")
g0_lat = np.mean([mass(mu, (0, 0, k)) for k in (np.arange(16) + 0.5) * pi / 16]) / (2 * pi)
print(f"g0 = {g0_lat:.6f} per cell per t")

def g_exact(b, T):
    lev = landau_levels(b)
    lev = lev[np.abs(lev - mu) < 2 * tz + 35 * T]
    nk = int(15 * 2 * tz / (pi * T)) + 1
    kz = (np.arange(nk) + 0.5) * pi / nk
    x = (lev[:, None] - 2 * tz * np.cos(kz) - mu) / T
    return b / (2 * pi) * np.sum(np.mean(minus_fprime(x), axis=1)) / T

def g_osc_formula(b, T, flip=1):
    p = np.arange(1, 13)
    return sum(np.sum(m * np.sqrt(2 * pi * b / (p * abs(c))) * RT(2 * pi**2 * p * T * m / b)
                      * np.cos(p * A / b - p * pi + flip * np.sign(c) * pi / 4))
               for A, m, c in extrema) / (2 * pi**2)

errs = []
for q0, tol in ((150, 0.05), (600, 0.015)):
    bs = 2 * pi / np.linspace(q0, q0 + 40, 81)
    osc = np.array([g_exact(b, 0.1 * b) for b in bs]) - g0_lat
    scale = np.max(np.abs(osc))
    err = np.max(np.abs(osc - [g_osc_formula(b, 0.1 * b) for b in bs])) / scale
    bad = np.max(np.abs(osc - [g_osc_formula(b, 0.1 * b, -1) for b in bs])) / scale
    assert err < tol and bad > 0.5
    errs.append(err)
    print(f"2pi/b in [{q0},{q0+40}], kT=0.1b: max osc/g0={scale/g0_lat:.4f}")
    print(f"   rel. error={err:.4f}, with pi/4 signs swapped={bad:.2f}")
assert errs[1] / errs[0] < 0.4

inv_b = 24 + 0.08 * np.arange(401)
freq, amp = spectrum(np.array([g_exact(1 / u, 0.003) for u in inv_b]), 0.08, 2**18)
band = (freq > 0.3) & (freq < 1.7)
fb, ab = freq[band], amp[band]
peaks = find_peaks(ab, height=0.1 * ab.max())[0]
assert len(peaks) == 2
Fneck, Fbelly = extrema[1][0] / (2 * pi), extrema[0][0] / (2 * pi)
assert abs(fb[peaks[0]] / Fneck - 1) < 5e-4 and abs(fb[peaks[1]] / Fbelly - 1) < 5e-4
middle = np.abs(fb - 0.5 * (Fneck + Fbelly)) < 0.2 * (Fbelly - Fneck)
between = ab[middle].max() / ab[peaks].min()
assert between < 0.03
print(f"FFT, 1/b in [24,56], kT=0.003: peaks {fb[peaks[0]]:.4f}, {fb[peaks[1]]:.4f}")
print(f"   max in middle 40% between peaks / smaller peak = {between:.4f}")

# ---------------- Part 2: free-electron copper ----------------
hbar, e, me, kB = C.hbar, C.e, C.m_e, C.k
gs = abs(C.physical_constants["electron g factor"][0])
muB = C.physical_constants["Bohr magneton"][0]
a, B0, T = 3.6e-10, 30.0, 2.0
kF_of = lambda lat: (3 * pi**2 * 4 / lat**3) ** (1 / 3)
F_of = lambda lat: hbar * pi * kF_of(lat) ** 2 / (2 * pi * e)
dens, kF, F = 4 / a**3, kF_of(a), F_of(a)
EF, kT = (hbar * kF) ** 2 / (2 * me), kB * T
g0 = me * kF / (pi**2 * hbar**2)
kL = np.sqrt(3) * pi / a
assert kF < kL

s = np.arange(-52, 53) * 0.75
ws = minus_fprime(s) * 0.75
kk = np.arange(-250, 251) * 0.04

def level_energies(B):          # Landau plus Zeeman, both spins
    En = hbar * e * B / me * (np.arange(int(F / B) + 8) + 0.5)
    return np.concatenate([En - gs * muB * B / 2, En + gs * muB * B / 2])

def g_free(B):                  # explicit level sum, kz integral by quadrature
    x = (EF - level_energies(B)) / kT
    far, near = x[x >= 45], x[(x < 45) & (x > -40)]
    tot = np.sum((1 / np.sqrt(far[:, None] + s)) @ ws)
    tot += 0.04 * np.sum(minus_fprime(kk**2 - near[:, None]))
    return e * B / C.h * np.sqrt(2 * me * kT) / hbar / (2 * pi * kT) * tot

def rel_osc_formula(B):
    p = np.arange(1, 26)
    return np.sqrt(B / (2 * F)) * np.sum(
        p**-0.5 * RT(2 * pi**2 * p * kT * me / (hbar * e * B)) * np.cos(pi * p * gs / 2)
        * np.cos(2 * pi * p * (F / B - 0.5) - pi / 4))

invB = 1 / B0 + 2e-6 * np.arange(300)
rel = np.array([g_free(1 / u) for u in invB]) / g0 - 1
err_cu = np.max(np.abs(rel - [rel_osc_formula(1 / u) for u in invB])) / np.max(np.abs(rel))
assert err_cu < 1e-4
freq, amp = spectrum(rel, 2e-6, 2**17)
F_fft = freq[np.argmax(amp)]
assert abs(F_fft / F - 1) < 2e-4

shifts = []                     # chemical potential at fixed density, T = 0
for u in 1 / B0 + 0.5e-6 * np.arange(40):
    B = 1 / u
    hw, En = hbar * e * B / me, level_energies(B)
    excess = lambda y: e * B / (C.h * pi * hbar * dens) * np.sum(
        np.sqrt(2 * me * np.clip(EF + y * hw - En, 0, None))) - 1
    shifts.append(abs(brentq(excess, -1, 1, xtol=1e-10)))
bound = zeta(1.5) / (2 * pi) * np.sqrt(B0 / (2 * F))
assert 0.3 * bound < max(shifts) < bound

X1 = 2 * pi**2 * kT * me / (hbar * e * B0)
Rs = np.cos(pi * gs / 2)
print("FREE-ELECTRON COPPER")
print(f"a (rough input) = {a*1e10:.1f} Angstrom")
print(f"n = {dens*1e-30:.5f} Angstrom^-3")
print(f"kF = {kF*1e-10:.4f} Angstrom^-1")
print(f"|Gamma L| = {kL*1e-10:.4f} Angstrom^-1, kF/|Gamma L| = {kF/kL:.4f}")
print(f"A = {pi*kF**2*1e-20:.4f} Angstrom^-2")
print(f"hbar/(2 pi e) = {hbar/(2*pi*e)*1e20:.1f} T Angstrom^2")
print(f"E_F = {EF/e:.3f} eV")
print(f"F = {F:.0f} T = {F/1e4:.2f}e4 T")
print(f"F(a=3.55 Angstrom) = {F_of(3.55e-10):.0f} T, F(a=3.65 Angstrom) = {F_of(3.65e-10):.0f} T")
print(f"B = {B0:.0f} T, T = {T:.0f} K, g = {gs:.4f}")
print(f"hbar omega_c = {hbar*B0/me*1e3:.4f} meV, kT = {kT/e*1e3:.4f} meV")
print(f"F/B = {F/B0:.1f}")
print(f"period 1/F = {1/F:.4e} 1/T, B^2/F = {B0**2/F*1e3:.2f} mT")
print(f"X (p=1) = {X1:.4f}, R_T = {RT(X1):.4f}, R_s = {Rs:.6f}")
print(f"sqrt(B/2F) = {np.sqrt(B0/(2*F)):.5f}")
print(f"p=1 amplitude / g0 = {np.sqrt(B0/(2*F))*RT(X1)*abs(Rs):.5f}")
print(f"Landau sum vs formula, max rel. error = {err_cu:.1e}")
print(f"F from FFT of Landau sum = {F_fft:.0f} T (grid {freq[1]:.1f} T)")
print(f"fixed N: max|dmu|/(hbar omega_c) = {max(shifts):.5f}, bound = {bound:.5f}")
print("every check passed")
```

Running it gives:

```
LATTICE MODEL (units hbar=e=a=t=1)
tz = 0.15, mu = -2.0
electron, E=-2, kz=0: m_c orbit = 0.733274, (dA/dE)/2pi = 0.733274
hole, E=1.7, kz=0: m_c orbit = -0.686440, (dA/dE)/2pi = -0.686440
tilt 30 deg, E=-2: m_c orbit = 0.809479, (dA/dE)/2pi = 0.809479
b=2pi/200: n=36, E_n=-2.02099, A/(2pi b)-n=0.49873
   spacing = 0.045747, b/m_c = 0.045749
b=2pi/400: n=73, E_n=-2.00947, A/(2pi b)-n=0.49937
   spacing = 0.022874, b/m_c = 0.022874
ratio of (gamma-1/2) on halving b = 1.994
belly kz=0: A=8.63159, F=A/2pi=1.37376, m_c=0.73327, A''=-1.38219
neck kz=pi: A=6.03916, F=A/2pi=0.96116, m_c=0.64698, A''=1.21952
g0 = 0.109543 per cell per t
2pi/b in [150,190], kT=0.1b: max osc/g0=0.2740
   rel. error=0.0139, with pi/4 signs swapped=1.13
2pi/b in [600,640], kT=0.1b: max osc/g0=0.1421
   rel. error=0.0034, with pi/4 signs swapped=1.16
FFT, 1/b in [24,56], kT=0.003: peaks 0.9611, 1.3737
   max in middle 40% between peaks / smaller peak = 0.0045
FREE-ELECTRON COPPER
a (rough input) = 3.6 Angstrom
n = 0.08573 Angstrom^-3
kF = 1.3641 Angstrom^-1
|Gamma L| = 1.5115 Angstrom^-1, kF/|Gamma L| = 0.9025
A = 5.8461 Angstrom^-2
hbar/(2 pi e) = 10475.8 T Angstrom^2
E_F = 7.090 eV
F = 61242 T = 6.12e4 T
F(a=3.55 Angstrom) = 62980 T, F(a=3.65 Angstrom) = 59576 T
B = 30 T, T = 2 K, g = 2.0023
hbar omega_c = 3.4730 meV, kT = 0.1723 meV
F/B = 2041.4
period 1/F = 1.6329e-05 1/T, B^2/F = 14.70 mT
X (p=1) = 0.9795, R_T = 0.8563, R_s = -0.999993
sqrt(B/2F) = 0.01565
p=1 amplitude / g0 = 0.01340
Landau sum vs formula, max rel. error = 2.2e-07
F from FFT of Landau sum = 61241 T (grid 3.8 T)
fixed N: max|dmu|/(hbar omega_c) = 0.00452, bound = 0.00651
every check passed
```
